# Aligning Berry phases across k-point strings before averaging the polarization: test program

```python
"""Polarization of a crystal from Berry phases of k-point strings.

Result under test: with phi(kperp) the Berry phase of the string at transverse
wave vector kperp, the polarization along z is
    P = (e/Omega) [ sum(Z z_ion) - 2 c <phi>/(2 pi) ]   modulo Q = 2 e / a^2,
where <phi> is the mean over a CONTINUOUS branch of phi. Averaging principal
values instead can give an error that is a fraction of Q.
a, c: cell edges (nm); Omega = a*a*c; Z: core charges; e: elementary charge.
Three bands are filled per spin. Energies in eV, lengths in nm.
The independent check is the dipole of finite slabs, which uses no phases.
"""
from collections import deque
import numpy as np
from scipy import constants as const

A_EDGE, C_EDGE = 0.39, 0.41
U_B, U_O = -0.02, -0.05            # displacements of B and O relative to A
E_D, T_DD, T_PD, T_OO = 5.0, 0.6, 2.0, 0.1
N_OCC = 3
VOLUME = A_EDGE**2 * C_EDGE
TO_UC = const.e * 1e18 * 100       # e/nm^2 -> uC/cm^2
QUANTUM = 2 / A_EDGE**2 * TO_UC
TWO_PI = 2 * np.pi
D, P, QX, QY = range(4)            # B d-like; apical O; two equatorial O


def wrap(x):
    return (x + np.pi) % TWO_PI - np.pi


def mesh(n):
    k = TWO_PI * np.arange(n) / n
    return np.meshgrid(k, k, indexing="ij")


def positions(lam, shift=0.0):
    """Orbital heights and the ionic dipole of one cell (in e nm)."""
    z_b = C_EDGE / 2 + lam * U_B + shift
    z_eq = C_EDGE / 2 + lam * U_O + shift
    z = np.array([z_b, lam * U_O + shift, z_eq, z_eq])
    return z, 2 * shift + 4 * z_b


def blocks(kx, ky, lam):
    """Hamiltonian within a cell, and from a cell to the next one above."""
    z, _ = positions(lam)
    below = z[D] - z[P]
    above = C_EDGE - below
    h0 = np.zeros(kx.shape + (4, 4), complex)
    h1 = np.zeros_like(h0)
    h0[..., D, D] = E_D - 2 * T_DD * (np.cos(kx) + np.cos(ky))
    h0[..., D, P] = h0[..., P, D] = -T_PD * (below / (C_EDGE / 2))**-3.5
    h1[..., D, P] = T_PD * (above / (C_EDGE / 2))**-3.5
    for q, k in ((QX, kx), (QY, ky)):
        t = T_OO * (1 + np.exp(-1j * k))
        h0[..., q, P], h0[..., P, q] = t, t.conj()
        h1[..., q, P] = t
    return h0, h1


def dagger(m):
    return np.swapaxes(m.conj(), -1, -2)


def bloch(n, lam, nz):
    h0, h1 = blocks(*mesh(n), lam)
    ph = np.exp(1j * TWO_PI * np.arange(nz) / nz)[:, None, None]
    h0, h1 = h0[..., None, :, :], h1[..., None, :, :]
    return h0 + h1 * ph + dagger(h1) * ph.conj()


def principal_phase(h, z_fraction, n_occ):
    """Principal-value Berry phase; the string runs along axis -3 of h."""
    nz = h.shape[-3]
    v = np.linalg.eigh(h)[1][..., :n_occ]
    step = np.exp(-1j * TWO_PI * np.asarray(z_fraction) / nz)[:, None]
    det = np.linalg.det(dagger(v) @ (step * np.roll(v, -1, axis=-3)))
    return -np.angle(np.prod(det / abs(det), axis=-1))


def align(principal, start=(0, 0)):
    """Continuous branch by a walk over neighbours on the periodic mesh.
    Also returns the largest aligned difference over ALL mesh edges."""
    out = np.full(principal.shape, np.nan)
    out[start] = principal[start]
    queue = deque([start])
    while queue:
        i = queue.popleft()
        for axis in (0, 1):
            for step in (1, -1):
                j = list(i)
                j[axis] = (j[axis] + step) % principal.shape[axis]
                j = tuple(j)
                if np.isnan(out[j]):
                    out[j] = out[i] + wrap(principal[j] - principal[i])
                    queue.append(j)
    edge = max(abs(out - np.roll(out, -1, axis)).max() for axis in (0, 1))
    return out, edge


def crystal_phase(n, lam=1.0, shift=0.0, nz=80):
    z, _ = positions(lam, shift)
    return principal_phase(bloch(n, lam, nz), z / C_EDGE, N_OCC)


def polarization(mean_phase, lam=1.0, shift=0.0):
    ions = positions(lam, shift)[1]
    return (ions - 2 * C_EDGE * mean_phase / TWO_PI) / VOLUME * TO_UC


def slab_cell_dipole(n, lam, cells, field=0.0):
    """Dipole gained per added cell at each kperp (e nm), and smallest gap.
    field in V/nm acts on electrons of charge -e."""
    kx, ky = mesh(n)
    h0, h1 = blocks(kx.ravel(), ky.ravel(), lam)
    z, ions = positions(lam)
    dipoles, gaps = [], []
    for m in (cells, cells + 1):
        up = np.kron(np.eye(m, k=1), h1)
        height = (np.arange(m)[:, None] * C_EDGE + z).ravel()
        h = np.kron(np.eye(m), h0) + up + dagger(up)
        h = h + np.diag(field * height)
        e, v = np.linalg.eigh(h)
        density = (abs(v[:, :, :N_OCC * m])**2).sum(axis=2)
        ionic = m * ions + 6 * C_EDGE * np.arange(m).sum()
        dipoles.append(ionic - 2 * density @ height)
        gaps.append((e[:, N_OCC * m] - e[:, N_OCC * m - 1]).min())
    return (dipoles[1] - dipoles[0]).reshape(n, n), min(gaps)


N = 8
# Follow the polarization from the centrosymmetric to the polar structure.
path, previous, path_gap = [], 0.0, np.inf
for lam in np.linspace(0, 1, 11):
    phase, edge = align(crystal_phase(N, lam))
    assert edge < np.pi
    if lam == 0:
        assert abs(phase).max() < 1e-6      # inversion symmetry
    phase = phase + TWO_PI * np.round((previous - phase[0, 0]) / TWO_PI)
    previous = phase[0, 0]
    path.append(polarization(phase.mean(), lam))
    levels = np.linalg.eigvalsh(bloch(N, lam, 80))
    gap = levels[..., N_OCC].min() - levels[..., N_OCC - 1].max()
    path_gap = min(path_gap, gap)
assert path_gap > 0.5
p_spont = path[-1] - path[0]

# Slab dipoles, with no depolarizing field: same quantity, no Berry phases.
slab1, gap1 = slab_cell_dipole(N, 1.0, 24)
slab0, gap0 = slab_cell_dipole(N, 0.0, 24)
assert min(gap0, gap1) > 0.5
p_slab = (slab1.mean() - slab0.mean()) / VOLUME * TO_UC
assert abs(p_spont - p_slab) < 0.02


def fold(p):
    """Remove whole quanta: branch nearest the spontaneous value."""
    return p - QUANTUM * np.round((p - p_spont) / QUANTUM)


print("cell a, c (nm):", A_EDGE, C_EDGE)
print("B, O displacement (nm):", U_B, U_O)
print("E_d, t_dd, t_pd, t_oo (eV):", E_D, T_DD, T_PD, T_OO)
print(f"quantum Q = 2e/a^2: {QUANTUM:.3f} uC/cm2 = {QUANTUM/100:.5f} C/m2")
print(f"polar gap, smallest gap on path: {gap:.3f}, {path_gap:.3f} eV")
print(f"smallest slab gap at fixed kperp: {min(gap0, gap1):.3f} eV")
p_formal = (4 * U_B - 6 * U_O) / VOLUME * TO_UC
print(f"formal-charge polarization: {p_formal:.3f} uC/cm2")
print(f"spontaneous P, aligned phases: {p_spont:.3f} uC/cm2")
print(f"spontaneous P, slab dipoles:   {p_slab:.3f} uC/cm2")

# Move the whole crystal against the origin: physics must not change.
print("origin scan: shift nm | sum m of 64 | P principal | P aligned uC/cm2")
rows = []
for shift in -0.0025 * np.arange(9):
    pv = crystal_phase(N, shift=shift)
    al, edge = align(pv)
    assert edge < np.pi
    turns = int(np.round((al - pv) / TWO_PI).sum())
    naive = fold(polarization(pv.mean(), shift=shift))
    good = fold(polarization(al.mean(), shift=shift))
    rows.append((shift, naive, good))
    print(f"  {shift:8.4f} | {turns:3d} | {naive:9.3f} | {good:8.3f}")
rows = np.array(rows)
assert np.ptp(rows[:, 2]) < 1e-6
assert np.ptp(rows[:, 1]) > QUANTUM / N**2
worst = np.argmax(abs(wrap(TWO_PI * (rows[:, 1] - rows[:, 2]) / QUANTUM)))
s0, naive0, good0 = rows[worst]
count = (naive0 - p_slab) / QUANTUM * N**2
assert abs(count - round(count)) < 0.02 and round(count) % N**2 != 0
print(f"selected shift: {s0:.4f} nm")
print(f"its error: {naive0-good0:.3f} uC/cm2 = {round(count)}/{N**2} Q")

# String-by-string comparison with the slab for the selected placement.
pv = crystal_phase(N, shift=s0)
al, edge = align(pv)
slab_phase = (positions(1.0, s0)[1] - slab1) / 2 * TWO_PI / C_EDGE
common = TWO_PI * np.round((slab_phase - al).mean() / TWO_PI)
deviation = abs(slab_phase - common - al).max()
assert deviation < 1e-3
assert np.ptp(np.round((slab_phase - pv) / TWO_PI)) > 0
print("diagonal kx=ky (pi/a) | principal | aligned | slab phase (rad)")
for i in range(N // 2 + 1):
    print(f"  {2*i/N:.2f} | {pv[i,i]:8.4f} | {al[i,i]:8.4f} |"
          f" {slab_phase[i,i]-common:8.4f}")
print(f"largest neighbour step, spread: {edge:.4f}, {np.ptp(al):.4f} rad")
print(f"largest string-slab deviation: {deviation:.1e} rad")
errors = [wrap(crystal_phase(N, shift=s0, nz=m) - slab_phase).mean()
          for m in (40, 80)]
ratio = errors[0] / errors[1]
assert 3.6 < ratio < 4.4
print(f"string error ratio, 40 to 80 points: {ratio:.3f}")
circular = np.angle(np.exp(1j * al).mean())
bias = wrap(circular - al.mean()) / TWO_PI * -QUANTUM
assert abs(bias) > 1e-4
print(f"bias of phase-of-mean-exponential: {bias:.4f} uC/cm2")

# A finer transverse mesh does not remove the principal-value error.
print("mesh | P principal | P aligned (uC/cm2) | error/Q")
mesh_result = {}
for n in (4, 8, 16, 32):
    pvn = crystal_phase(n, shift=s0)
    aln, edge_n = align(pvn)
    assert edge_n < np.pi
    bad = fold(polarization(pvn.mean(), shift=s0))
    ok = fold(polarization(aln.mean(), shift=s0))
    mesh_result[n] = (bad, ok)
    print(f"  {n:2d}x{n:<2d} | {bad:9.3f} | {ok:9.4f} | {(bad-ok)/QUANTUM:.4f}")
assert abs(mesh_result[8][1] - mesh_result[32][1]) < 0.2
assert abs(mesh_result[32][0] - mesh_result[32][1]) > 0.1 * QUANTUM

# Where alignment must fail: a two-band sheet with nonzero Chern number.
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def sheet(mass, n=40):
    k = TWO_PI * np.arange(n) / n
    ky, kx = (g[..., None, None] for g in np.meshgrid(k, k, indexing="ij"))
    h = np.sin(kx)*SX + np.sin(ky)*SY + (mass + np.cos(kx) + np.cos(ky))*SZ
    v = np.linalg.eigh(h)
    low, high = v[1][..., :1], v[1][..., 1:]
    dx = dagger(low) @ (np.cos(kx)*SX - np.sin(kx)*SZ) @ high
    dy = dagger(high) @ (np.cos(ky)*SY - np.sin(ky)*SZ) @ low
    split = v[0][..., 1] - v[0][..., 0]
    curvature = -2 * (dx * dy)[..., 0, 0].imag / split**2
    chern = curvature.sum() * (TWO_PI / n)**2 / TWO_PI
    phase = principal_phase(h, [0, 0], 1)[:, None]
    winding = wrap(np.roll(phase, -1, 0) - phase).sum() / TWO_PI
    first, seam = align(phase)
    second, _ = align(phase, (n // 4, 0))
    change = wrap(second.mean() - first.mean()) / TWO_PI
    return chern, winding, seam, change


for mass in (3.0, 1.0):
    chern, winding, seam, change = sheet(mass)
    assert abs(chern + winding) < 1e-3
    if mass == 3.0:
        assert abs(winding) < 1e-9 and seam < np.pi and abs(change) < 1e-9
    else:
        assert abs(abs(winding) - 1) < 1e-9 and seam > np.pi
        assert abs(abs(change) - 0.25) < 1e-9
    print(f"sheet mass {mass:.0f}: Chern {chern:.4f}, winding {winding:.4f},"
          f" start dependence {abs(change):.4f} turn")

# Sizes of some effects left out of the model. Of the pi bonding, only the
# in-plane B-O part is estimated, not that along the apical B-O chain.
loss = path[-1] - path[-2]
FIELD = 0.01                               # V/nm, equal to 0.1 MV/cm
with_field, field_gap = slab_cell_dipole(N, 1.0, 12, FIELD)
no_field, _ = slab_cell_dipole(N, 1.0, 12)
response = (with_field - no_field).mean() / VOLUME * TO_UC
assert response > 0 and field_gap > 0.5
vec = np.linalg.eigh(bloch(N, 1.0, 80))[1][..., :N_OCC]
pair = (vec[..., D, :].conj() * vec[..., P, :]).sum(axis=-1)
to_next = np.exp(1j * TWO_PI * np.arange(80) / 80)
bond_sum = (pair * (1 + to_next)).mean().real
DIPOLE_ELEMENT, T_PI = 0.01, 1.0           # nm, eV: rough sizes
bond_term = abs(4 * bond_sum * DIPOLE_ELEMENT) / VOLUME * TO_UC
pi_term = -8 * (T_PI / E_D)**2 * (U_B - U_O) / VOLUME * TO_UC
kt = const.k * 300 / const.e
print(f"loss of P for 10% less off-centring: {loss:.3f} uC/cm2")
print(f"electronic response at 0.1 MV/cm: {response:.4f} uC/cm2")
print(f"interatomic dipole of {DIPOLE_ELEMENT} nm: {bond_term:.3f} uC/cm2")
print(f"in-plane pi bonding, t = {T_PI} eV, second order: {pi_term:.3f} uC/cm2")
print(f"carrier factor exp(-gap/2kT), 300 K: {np.exp(-gap/(2*kt)):.1e}")
print(f"field drop per cell / gap: {FIELD*C_EDGE/gap:.1e}")
print("every check passed")
```

Running it gives:

```
cell a, c (nm): 0.39 0.41
B, O displacement (nm): -0.02 -0.05
E_d, t_dd, t_pd, t_oo (eV): 5.0 0.6 2.0 0.1
quantum Q = 2e/a^2: 210.674 uC/cm2 = 2.10674 C/m2
polar gap, smallest gap on path: 3.754, 2.034 eV
smallest slab gap at fixed kperp: 2.051 eV
formal-charge polarization: 56.522 uC/cm2
spontaneous P, aligned phases: 73.335 uC/cm2
spontaneous P, slab dipoles:   73.336 uC/cm2
origin scan: shift nm | sum m of 64 | P principal | P aligned uC/cm2
   -0.0000 |   0 |    73.335 |   73.335
   -0.0025 |  59 |    56.876 |   73.335
   -0.0050 |  51 |    30.542 |   73.335
   -0.0075 |  39 |    -8.959 |   73.335
   -0.0100 |  13 |   116.128 |   73.335
   -0.0125 |   0 |    73.335 |   73.335
   -0.0150 |   0 |    73.335 |   73.335
   -0.0175 |   0 |    73.335 |   73.335
   -0.0200 |   0 |    73.335 |   73.335
selected shift: -0.0075 nm
its error: -82.295 uC/cm2 = -25/64 Q
diagonal kx=ky (pi/a) | principal | aligned | slab phase (rad)
  0.00 |   2.8276 |   2.8276 |   2.8276
  0.25 |   2.9454 |   2.9454 |   2.9454
  0.50 |  -3.1262 |   3.1570 |   3.1570
  0.75 |  -2.9897 |   3.2935 |   3.2935
  1.00 |  -2.9481 |   3.3351 |   3.3351
largest neighbour step, spread: 0.1282, 0.5075 rad
largest string-slab deviation: 3.6e-05 rad
string error ratio, 40 to 80 points: 4.001
bias of phase-of-mean-exponential: -0.0063 uC/cm2
mesh | P principal | P aligned (uC/cm2) | error/Q
   4x4  |     7.500 |   73.3355 | -0.3125
   8x8  |    -8.959 |   73.3351 | -0.3906
  16x16 |   -16.366 |   73.3351 | -0.4258
  32x32 |   -19.041 |   73.3351 | -0.4385
sheet mass 3: Chern 0.0000, winding 0.0000, start dependence 0.0000 turn
sheet mass 1: Chern -1.0000, winding 1.0000, start dependence 0.2500 turn
loss of P for 10% less off-centring: 6.860 uC/cm2
electronic response at 0.1 MV/cm: 0.0093 uC/cm2
interatomic dipole of 0.01 nm: 3.006 uC/cm2
in-plane pi bonding, t = 1.0 eV, second order: -2.466 uC/cm2
carrier factor exp(-gap/2kT), 300 K: 3.0e-32
field drop per cell / gap: 1.1e-03
every check passed
```
